# Thomas-Fermi Screening in a Two-Dimensional Layer Leaves an Inverse-Cube Tail

A single positive charge is trapped 2 nm deep in an insulator, above a sheet of electrons whose screening length is 6.0 nm. At a lateral distance of 100 nm, nearly seventeen screening lengths away, the Thomas-Fermi potential in the sheet is 0.0060 mV. An exponentially screened Coulomb potential with the same length would give $6.9\times10^{-8}$ mV, smaller by a factor of 87,000. Where does the surviving potential come from?

## The belief and its appeal

The belief is that mobile electrons cut off a charge's potential exponentially beyond the screening length. In a three-dimensional electron gas, linear Thomas-Fermi theory says just that. The induced charge density there is proportional to $-\phi$, so Poisson's equation away from the impurity becomes $\nabla^2\phi=\kappa^2\phi$. For a spherical potential this is $(r\phi)''=\kappa^2 r\phi$, and the solution that vanishes at infinity is $\phi\propto e^{-\kappa r}/r$.

The analogy keeps some truth in a layer. The layer has a screening length, and it does weaken the potential strongly: without electrons the potential at 100 nm would be 1.31 mV. What fails is the equation. The electrons fill only a plane, while the electric field also occupies the space on both sides, where there is no screening charge.

## The layer's response

Let the layer lie at $z=0$, with $z$ measured downward. An insulator of relative permittivity $\epsilon_{ox}$ fills $z<0$ and a semiconductor of relative permittivity $\epsilon_s$ fills $z>0$. The charge $+e$ sits at $z=-d$. The ideal model has zero layer thickness, linear local response, thick dielectrics and no other conductors. Here $\phi$ is the change caused by the charge, and $\phi_q(z)$ is its Fourier transform in the plane.

Away from charges, Laplace's equation gives $\phi_q''=q^2\phi_q$. Hence

$$\phi_q=\Phi e^{-qz}\ (z>0),\qquad \phi_q=\frac{e\,e^{-q|z+d|}}{2\epsilon_0\epsilon_{ox}q}+Re^{qz}\ (z<0).$$

Call the first term for $z<0$, evaluated at the layer, $S_0=e\,e^{-qd}/(2\epsilon_0\epsilon_{ox}q)$. Continuity requires $R=\Phi-S_0$. The normal displacement jumps by the induced sheet charge $\sigma_q$:

$$\epsilon_0\epsilon_s q\Phi-\epsilon_0\epsilon_{ox}q(S_0-R)=\sigma_q.$$

Inserting $R$, and writing $\epsilon=(\epsilon_{ox}+\epsilon_s)/2$, gives

$$2\epsilon\epsilon_0q\Phi=e\,e^{-qd}+\sigma_q.$$

An electron's potential energy is $-e\phi$. At fixed electrochemical potential its local density therefore rises by $De\phi$, where $D=dn/d\mu$, and

$$\sigma_q=-e^2D\Phi=-2\epsilon\epsilon_0q_s\Phi,\qquad q_s=\frac{e^2D}{2\epsilon\epsilon_0}.$$

It follows that $\Phi=e\,e^{-qd}/[2\epsilon\epsilon_0(q+q_s)]$. The angular part of the inverse transform gives the Bessel function $J_0$, so

$$\phi(r)=\frac{e}{4\pi\epsilon\epsilon_0}u(r),\qquad u(r)=\int_0^\infty\frac{q\,e^{-qd}}{q+q_s}J_0(qr)\,dq.$$

The $q$ in the denominator is really $|\mathbf q|$, and it comes from the field outside the layer. It has a cusp at $\mathbf q=0$, unlike the $q^2+\kappa^2$ of three dimensions.

## The tail without a divergent integral

Write $1/(q+q_s)=\int_0^\infty e^{-(q+q_s)h}dh$. The remaining $q$ integral follows from

$$\int_0^\infty e^{-q\eta}J_0(qr)\,dq=\int_0^{2\pi}\frac{d\theta}{2\pi}\frac{1}{\eta-ir\cos\theta}=\frac{1}{\sqrt{r^2+\eta^2}},$$

where $J_0(qr)$ was written as the angular average of $e^{iqr\cos\theta}$. Applying $-\partial/\partial\eta$ brings down a factor $q$ on the left and gives $\eta/(r^2+\eta^2)^{3/2}$ on the right. With $\eta=d+h$,

$$u(r)=\int_0^\infty e^{-q_sh}\frac{d+h}{[r^2+(d+h)^2]^{3/2}}\,dh.$$

The integrand is positive. For $x>0$, the convex function $(1+x)^{-3/2}$ lies below 1 and above its tangent $1-3x/2$. Setting $x=(d+h)^2/r^2$ gives

$$\frac{A}{r^3}-\frac{B}{r^5}<u(r)<\frac{A}{r^3},$$

$$A=\int_0^\infty e^{-q_sh}(d+h)\,dh=\frac{1}{q_s}\left(d+\frac1{q_s}\right),$$

$$B=\frac32\int_0^\infty e^{-q_sh}(d+h)^3dh=\frac32\left(\frac{d^3}{q_s}+\frac{3d^2}{q_s^2}+\frac{6d}{q_s^3}+\frac6{q_s^4}\right).$$

Thus $r^3u(r)\to A$, which excludes exponential decay in this model. As $q_s\to0$, the integral instead becomes the bare result $1/\sqrt{r^2+d^2}$. For a charge in the plane, $d=0$ and $A=1/q_s^2$.

The induced charge shows the same behaviour. Its density is $\sigma=-eq_su/(2\pi)$, so the fraction of the total lying beyond radius $R$ is

$$q_s\int_R^\infty ru\,dr=\int_0^\infty q_se^{-q_sh}\frac{d+h}{\sqrt{R^2+(d+h)^2}}\,dh.$$

At $R=0$ this equals 1: the layer supplies a total charge $-e$. At large $R$ it approaches $(d+1/q_s)/R$. Complete neutralization therefore does not mean compact neutralization.

## The numbers

Take $\epsilon_{ox}=9$, $\epsilon_s=13$, effective mass $0.05\,m_e$, density $n=2\times10^{12}$ cm$^{-2}$ and temperature 300 K. For one parabolic subband with two spin states, $D_0=m/(\pi\hbar^2)=0.2089$ nm$^{-2}$ eV$^{-1}$. Integrating the Fermi function gives $n=D_0kT\ln(1+e^{\mu/kT})$, and differentiating gives

$$D=\frac{D_0}{1+e^{-\mu/kT}}=D_0\left(1-e^{-n/(D_0kT)}\right)=0.975\,D_0.$$

With $C=e^2/(4\pi\epsilon\epsilon_0)=0.1309$ eV nm, $q_s=2\pi CD=0.1676$ nm$^{-1}$ and $1/q_s=5.97$ nm. Then $A=5.97\times7.97\approx47.6$ nm$^2$. Numerical quadrature of the integral for $u$ gives these potentials in mV:

| $r$ (nm) | $\phi$ | $CA/(er^3)$ | $Ce^{-q_sr}/(er)$ |
|---|---|---|---|
| 10 | 2.39 | 6.22 | 2.45 |
| 20 | 0.505 | 0.778 | 0.229 |
| 50 | 0.0446 | 0.0498 | 0.00060 |
| 100 | 0.00603 | 0.00622 | $6.9\times10^{-8}$ |

At 10 nm the exponential estimate is nearly right, but the curves are crossing: it is too large there and too small by 20 nm. Agreement at one short distance says nothing about the tail. The inverse-cube law overestimates too, but its error shrinks. The true potential is within 10% of it beyond about 51 nm, and the local logarithmic slope is $-2.82$ at 50 nm and $-2.94$ at 100 nm.

About 15% of the screening charge lies beyond 50 nm, and 8% beyond 100 nm.

## When other conductors are present

Put a grounded gate in the insulator at distance $t>d$ from the layer. A potential that vanishes at the gate varies as $\sinh[q(t-|z|)]$, so the insulator's contribution $q$ to the layer equation becomes $q\coth(qt)$. By reciprocity, the source factor $e^{-qd}$ becomes $\sinh[q(t-d)]/\sinh(qt)$, the value at depth $d$ of the potential produced by unit potential at the layer. With $a=\epsilon_{ox}/(2\epsilon)$ and $b=\epsilon_s/(2\epsilon)$, the transform multiplying $qJ_0$ is

$$\frac{\sinh[q(t-d)]/\sinh(qt)}{aq\coth(qt)+bq+q_s}\simeq\frac{1-d/t}{q_s+a/t}-\frac{b(1-d/t)}{(q_s+a/t)^2}\,|q|.$$

The constant is a contact term at $r=0$. A second $\eta$ derivative of the Bessel integral, followed by $\eta\to0$, shows that $-|q|$ transforms to $1/r^3$. The cube therefore survives at $r\gg t$ if the substrate is open. For $t=5$ nm its coefficient is 5.70 nm$^2$ instead of 47.6 nm$^2$.

A second grounded plane, at distance $W$ in the semiconductor, changes the law itself. The potential now separates into modes $Z(z)K_0(kr)$, where $Z''=-k^2Z$ and $Z=0$ on both planes. On either side $Z$ is a sine, and the jump condition at the layer gives

$$ak\cot(kt)+bk\cot(kW)+q_s=0.$$

Since $K_0(kr)$ falls as $e^{-kr}/\sqrt r$, the smallest root sets the decay. For $t=5$ nm and $W=20$ nm, solving numerically gives $1/k=7.1$ nm. The exponential has returned because conductors close off the outside field on both sides.

## When the Fermi edge is sharp

Local response is also an approximation. For independent electrons, static perturbation theory replaces $D$ by $D_0\chi(q)$. Combining the two occupation terms by relabelling wavevectors gives

$$\chi=\frac{2g}{D_0}\,\mathrm P\!\!\int\!\frac{d^2k}{(2\pi)^2}\frac{f_k}{E_{k+q}-E_k},\qquad E_{k+q}-E_k=\frac{\hbar^2}{2m}(q^2+2kq\cos\theta),$$

with $g=2$ and P the principal value. The angular integral of $1/(q^2+2kq\cos\theta)$ is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. Substituting $k=(q/2)\sqrt{1-s^2}$ leaves

$$\chi(q)=\int_0^1 f\!\left(\frac{\hbar^2q^2}{8m}(1-s^2)\right)ds.$$

At nonzero temperature this is smooth in $q^2$ near zero and starts at $f(0)=D/D_0$. Its $q^2$ correction changes the cusp first at order $|q|^3$. An extra $q^2$ means $-\nabla^2$ in real space, so that change falls as $1/r^5$ and leaves $A$ intact. In the example it alters the potential at 50 nm by only $-0.05\%$.

At zero temperature, $\chi=1$ up to $Q=2k_F$ and $\chi=1-\sqrt{1-Q^2/q^2}$ above it. Just above, with $q=Q+x$, this is $1-\sqrt{2x/Q}$. To first order, $1/(q+q_s\chi)$ gains $q_s\sqrt{2x/Q}/(Q+q_s)^2$. Use $J_0(qr)\simeq\sqrt{2/(\pi Qr)}\cos(qr-\pi/4)$ and, with a convergence factor, $\int_0^\infty\sqrt x\,e^{ixr}dx=(\sqrt\pi/2)r^{-3/2}e^{3i\pi/4}$. The phases add to $Qr+\pi/2$, and the factors of $Q$ and $\pi$ outside the denominator cancel:

$$\delta u\simeq-\frac{q_se^{-2k_Fd}}{(2k_F+q_s)^2}\frac{\sin(2k_Fr)}{r^2}.$$

Here $k_F=\sqrt{2\pi n}=0.354$ nm$^{-1}$, and $q_s$ takes its cold value, 0.172 nm$^{-1}$. The oscillation's amplitude equals the inverse-cube tail at about 850 nm and exceeds it farther out. The cube is thus the Thomas-Fermi tail, not the last word on a perfectly cold layer.

## A real channel

The parameters are rough values for an InGaAs quantum-well channel under an aluminium-oxide-like insulator, on a semi-insulating substrate. The ideal model has no gate and treats the substrate as a perfect dielectric. In a real substrate, deep levels that can change their charge screen static fields beyond a depleted region, roughly 0.3 µm thick for $10^{16}$ cm$^{-3}$ of them and a band bending of about 0.6 V. Treated as a grounded plane at that depth, they lower the potential by about 1% at 100 nm and 15% at 300 nm. The effective depth depends on how full the levels are in the bulk: with the band bending solved self-consistently, the reduction at 300 nm is about 8% if half of them can still change charge and about 17% if 95% can. A gate 5 nm from the layer, as in the case above, makes the coefficient about eight times smaller. A gate 300 nm away changes the potential at 100 nm by only $-1.1\%$. If it induces all the electrons, the oxide field is 0.40 MV/cm, below the rough breakdown scale of several MV/cm, and the voltage drop is 12 V.

Other corrections are substantial. Each percentage below is relative to the ideal potential at 50 nm, with density held fixed:

- Spreading the electrons over an 8 nm hard-wall well, and averaging the potential over their profile, gives $+25\%$.
- First-order exchange, computed for a zero-thickness layer at 300 K, lowers $1/D$ by 16% and gives $-24.5\%$. In the 8 nm well the softened interaction roughly halves the change in $1/D$, to about 7.5%.
- A nonparabolic band, $E(1+E/E_g)=\hbar^2k^2/2m$ with $E_g=0.74$ eV, multiplies the degenerate density of states by $\sqrt{1+4n/(D_0E_g)}$. This zero-temperature factor gives $-28\%$; integrating the Fermi function over the same band at 300 K gives about $-27\%$. Both figures take $0.05\,m_e$ as the band-edge mass. In InGaAs with this gap the band-edge mass is nearer 0.041 to $0.043\,m_e$, and starting from those masses with no confinement energy the 300 K change is about $-8$ to $-13\%$. In an 8 nm well the confinement energy, roughly 65 to 120 meV depending on the barriers, lifts the electrons higher in the band, and the change from those masses is then about $-20$ to $-33\%$.

These estimates are separate and should not simply be added. The last two enter through $q_s$, so they change the coefficient and leave the power alone. Correlation beyond exchange, disorder and other traps are omitted. The value 0.045 mV at 50 nm is therefore a model estimate, uncertain by tens of per cent. It is also far below $kT/e=26$ mV: a power-law tail can be long without being strong.
